# Crossing ordering lines: bicritical or tetracritical

## Conventions

An alloy has two order parameters, $p$ and $q$, both real numbers. In the application $p$ is the magnetisation along a fixed axis and $q$ is the long-range B2 order, each in reduced form. The Landau energy per atom, measured from the disordered phase, is

$$G = r_1p^2 + r_2q^2 + b_1p^4 + b_2q^4 + c\,p^2q^2 ,\qquad b_1,b_2>0 .$$

The coefficients $r_1$ and $r_2$ change sign at the two ordering lines; $b_1$, $b_2$ and $c$ are constants. The energy is even in $p$ and in $q$ separately, so it depends on $u=p^2\ge 0$ and $v=q^2\ge 0$. Four phases are possible:

| Name | $p$ | $q$ | In the application |
|---|---|---|---|
| 0 | zero | zero | paramagnetic, disordered bcc |
| P | nonzero | zero | ferromagnetic, disordered bcc |
| Q | zero | nonzero | paramagnetic B2 |
| PQ | nonzero | nonzero | ferromagnetic B2 |

Problems 1 to 4 treat $r_1$ and $r_2$ as free coordinates. Problems 5 and 6 add composition, and Problem 7 puts in numbers.

## Problem 1: Which couplings are allowed?

Show that $G$ is bounded below for every choice of $r_1,r_2$ exactly when $c>-2\sqrt{b_1b_2}$.

**Solution.** Complete the square in the quartic part:

$$b_1u^2+b_2v^2+cuv=\left(\sqrt{b_1}\,u-\sqrt{b_2}\,v\right)^2+\left(c+2\sqrt{b_1b_2}\right)uv .$$

Suppose $c>-2\sqrt{b_1b_2}$. Both terms are then non-negative for $u,v\ge0$, and they vanish together only at $u=v=0$. The quartic part is therefore positive on the arc $u^2+v^2=1$ of the quadrant. It has a positive minimum there and grows at least as that minimum times $u^2+v^2$. This outgrows the linear terms $r_1u+r_2v$, so $G$ is bounded below.

Suppose instead $c\le-2\sqrt{b_1b_2}$. Along the ray $\sqrt{b_1}\,u=\sqrt{b_2}\,v$ the square vanishes and the remaining quartic term is zero or negative. With $r_1,r_2<0$ the energy falls without limit along this ray.

From here on $c>-2\sqrt{b_1b_2}$ is a premise.

## Problem 2: One order alone

Find the energy of phase P and the condition under which it resists the onset of $q$. Give the matching results for Q.

**Solution.** Set $q=0$. The condition $\partial G/\partial p=0$ with $p\neq0$ gives

$$p^2=-\frac{r_1}{2b_1},\qquad G_P=-\frac{r_1^2}{4b_1},\qquad r_1<0 .$$

The curvature along $p$ is $2r_1+12b_1p^2=-4r_1>0$, so P is stable against changes of $p$. For small $q$ the energy changes by $(r_2+c\,p^2)\,q^2$. Phase P is therefore stable against $q$ when

$$r_2>\frac{c\,r_1}{2b_1}.$$

Exchanging the indices gives $q^2=-r_2/(2b_2)$ and $G_Q=-r_2^2/(4b_2)$ for $r_2<0$, with stability against $p$ when $r_1>c\,r_2/(2b_2)$.

A positive $c$ makes the order already present raise the coefficient of the other order. The second order then sets in at a negative value of its own $r$.

## Problem 3: Both orders together

Find the stationary state with $p$ and $q$ both nonzero. When is it a minimum, and how do the phases meet at $r_1=r_2=0$?

**Solution.** The two stationarity conditions are linear in $u$ and $v$:

$$2b_1u+cv=-r_1,\qquad cu+2b_2v=-r_2 .$$

With $\Delta=4b_1b_2-c^2\neq0$ they give

$$u=\frac{c\,r_2-2b_2r_1}{\Delta},\qquad v=\frac{c\,r_1-2b_1r_2}{\Delta}.$$

At this state the second derivatives are $\partial_p^2G=8b_1u$, $\partial_q^2G=8b_2v$ and $\partial_p\partial_qG=4c\,pq$. The determinant of the Hessian is

$$16\,uv\,(4b_1b_2-c^2).$$

The state is a minimum for $c^2<4b_1b_2$ and a saddle for $c^2>4b_1b_2$.

Take $c^2<4b_1b_2$. As a function of $(u,v)$, $G$ is a quadratic with a positive definite matrix and so is strictly convex. It has one minimiser in the quadrant $u,v\ge0$, and this minimiser moves continuously with $r_1$ and $r_2$. All transitions are therefore continuous.

Phase PQ occupies the region where both formulas above are positive. This region is not empty: any chosen $u,v>0$ fixes a pair $(r_1,r_2)$ through the linear equations. Its edges are the rays

$$r_2=\frac{c\,r_1}{2b_1}\ \ (r_1<0),\qquad r_1=\frac{c\,r_2}{2b_2}\ \ (r_2<0),$$

which are the stability limits of P and Q from Problem 2. Four phases and four continuous transition lines meet at the origin: a **tetracritical point**.

The linear equations also make the quartic part equal to $-\tfrac12(r_1u+r_2v)$, so

$$G_{PQ}=\tfrac12(r_1u+r_2v),\qquad G_{PQ}-G_P=-\frac{(2b_1r_2-c\,r_1)^2}{4b_1\Delta}\quad(r_1<0).$$

The gain over P vanishes quadratically at the edge shared with P.

## Problem 4: Orders that exclude each other

Now let $c>2\sqrt{b_1b_2}$. Find the stable phases and the line on which P and Q have equal energy. Show that both are local minima on that line.

**Solution.** By Problem 3 the doubly ordered state is a saddle where it exists. The lowest state is then 0, P or Q. For $r_1,r_2>0$ it is phase 0. If one coefficient is negative, the corresponding ordered phase is the lowest. If both are negative, P and Q compete, and $G_P=G_Q$ gives

$$\frac{r_1^2}{b_1}=\frac{r_2^2}{b_2}\quad\Longrightarrow\quad \frac{r_1}{\sqrt{b_1}}=\frac{r_2}{\sqrt{b_2}},\qquad r_1,r_2<0 .$$

The signs of $r_1$ and $r_2$ select this root. Label points on the line by $\rho>0$, with $r_1=-\rho\sqrt{b_1}$ and $r_2=-\rho\sqrt{b_2}$. The coefficient of $q^2$ in phase P is there

$$r_2-\frac{c\,r_1}{2b_1}=\frac{\rho\,(c-2\sqrt{b_1b_2})}{2\sqrt{b_1}}>0 ,$$

and exchanging the indices gives a positive coefficient of $p^2$ in phase Q. Both phases are local minima. On crossing from P to Q, $p^2$ drops from $\rho/(2\sqrt{b_1})$ to zero and $q^2$ jumps from zero to $\rho/(2\sqrt{b_2})$. The transition is first order.

The saddle lies above the two minima by

$$G_{\text{saddle}}-G_P=\frac{\rho^2}{4}\,\frac{c-2\sqrt{b_1b_2}}{c+2\sqrt{b_1b_2}} .$$

This height goes to zero at the origin, where $\rho=0$, and also as $c$ falls to $2\sqrt{b_1b_2}$.

Three phases meet at the origin, with two continuous lines and one first-order line: a **bicritical point**.

## Problem 5: What composition does to the criterion

Let $x$ be the atomic fraction of the second element. The ordering lines cross at $(x_m,T_m)$. With $y=x-x_m$ and $t=T-T_m$, let the first line fall and the second rise with $x$:

$$r_1=a_1(t+s_1y),\qquad r_2=a_2(t-s_2y),\qquad a_i,s_i>0 .$$

The background free energy of the disordered phase has curvature $k>0$ in $x$. Its value and slope at $x_m$ are subtracted, which leaves

$$f=\tfrac12ky^2+r_1u+r_2v+b_1u^2+b_2v^2+cuv .$$

Let $m$ be the exchange chemical potential, $\mu_2-\mu_1$, measured from that slope. Find the Landau energy at fixed $m$, and decide when the $T$–$x$ diagram has no two-phase field.

**Solution.** Coexisting phases share $T$, $m$ and $\omega=f-my$. On a plot of $f$ against $y$, $m$ is the slope and $\omega$ the intercept of the common tangent. Define $A_i=a_is_i$. Minimising $\omega$ over $y$ gives

$$y=\frac{m-A_1u+A_2v}{k}.$$

Put this back and write $h=m/k$:

$$\omega=-\tfrac12kh^2+R_1u+R_2v+B_1u^2+B_2v^2+Cuv ,$$

$$R_1=a_1(t+s_1h),\qquad R_2=a_2(t-s_2h),$$

$$B_1=b_1-\frac{A_1^2}{2k},\qquad B_2=b_2-\frac{A_2^2}{2k},\qquad C=c+\frac{A_1A_2}{k}.$$

Let $B_1,B_2>0$ and $C>-2\sqrt{B_1B_2}$. Problems 1 to 4 then hold at fixed chemical potential with the capital coefficients in place of the small ones. In the disordered phase $y=h$, so the continuous lines from phase 0 stay at $r_1=0$ and $r_2=0$.

For lines of opposite slope, $C$ is larger than $c$, while $B_1$ and $B_2$ are smaller than $b_1$ and $b_2$. The freedom to exchange atoms thus favours the bicritical case.

As a function of $(y,u,v)$, $f$ is quadratic with Hessian

$$\begin{pmatrix}k&A_1&-A_2\\A_1&2b_1&c\\-A_2&c&2b_2\end{pmatrix},\qquad \det=k\,(4B_1B_2-C^2).$$

Eliminating $y$ leaves the block with entries $2B_1$, $C$, $C$, $2B_2$. The Hessian is therefore positive definite when $C^2<4B_1B_2$, and $f$ is then jointly convex. Minimising a jointly convex function over $u,v\ge0$ leaves a convex function of $y$. It coincides with its own convex hull, and no two-phase field appears. This is the tetracritical case.

## Problem 6: The first-order line opens

Take $C>2\sqrt{B_1B_2}$ and a temperature $\tau=T_m-T>0$ below the crossing. Find the compositions of coexisting P and Q.

**Solution.** By Problem 4 coexistence requires $R_1=-\rho\sqrt{B_1}$ and $R_2=-\rho\sqrt{B_2}$, that is

$$a_1(-\tau+s_1h)=-\rho\sqrt{B_1},\qquad a_2(-\tau-s_2h)=-\rho\sqrt{B_2}.$$

These two linear equations for $h$ and $\rho$ give

$$\rho=\frac{a_1a_2(s_1+s_2)\,\tau}{A_1\sqrt{B_2}+A_2\sqrt{B_1}},\qquad h=\tau\,\frac{a_1\sqrt{B_2}-a_2\sqrt{B_1}}{A_1\sqrt{B_2}+A_2\sqrt{B_1}} .$$

The order parameters are $u=\rho/(2\sqrt{B_1})$ in P and $v=\rho/(2\sqrt{B_2})$ in Q. The formula for $y$ in Problem 5 then gives

$$y_P=h-\frac{A_1\rho}{2k\sqrt{B_1}},\qquad y_Q=h+\frac{A_2\rho}{2k\sqrt{B_2}} .$$

Subtract and insert $\rho$. The sum $A_1\sqrt{B_2}+A_2\sqrt{B_1}$ cancels:

$$y_Q-y_P=\frac{a_1a_2(s_1+s_2)}{2k\sqrt{B_1B_2}}\;\tau .$$

One line in the $(m,T)$ plane has become a wedge in the $(x,T)$ plane. The wedge starts with zero width at the bicritical point and widens linearly on cooling. An alloy with $y_P<y<y_Q$ splits into P and Q in the proportions of the lever rule.

## Problem 7: Curie line and B2 line in Fe–Al

Let $x$ be the atomic fraction of Al. The Curie line starts at the compiled value for bcc Fe, 1043 K (Brännvall 2024), and falls with an assumed slope $s_1=$ 500 K per unit of $x$. The B2 line is assumed to pass through 900 K at $x=$ 0.2 and to rise with an assumed slope $s_2=$ 4000 K per unit of $x$. Energies per atom are divided by $k_B$ and so stand in kelvin. The other coefficients are assumed as well:

| Assumed coefficient | Value |
|---|---|
| $a_1$ | 0.5 |
| $a_2$ | 0.15 |
| $b_1$ | 80 K |
| $b_2$ | 20 K |
| $k$ | 20000 K |

The coupling takes two assumed values: $c=$ 60 K in model I and $c=$ 30 K in model II. Locate the crossing, classify it in each model, and give the phases at $\tau=$ 50 K below it. The models contain the four phases of the opening table, and their results belong to the models.

**Solution.**

*Crossing.* Equating the two straight lines gives $x_m=$ 0.2096 and $T_m=$ 938.2 K.

*Effective coefficients.* Problem 5 gives $B_1=$ 78.4 K and $B_2=$ 11.0 K, so $2\sqrt{B_1B_2}=$ 58.7 K. The exchange term is $A_1A_2/k=$ 7.50 K. The point is bicritical when $c$ exceeds

$$c^*=2\sqrt{B_1B_2}-\frac{A_1A_2}{k},$$

which is 51.2 K here. At fixed composition the limit would be $2\sqrt{b_1b_2}=$ 80.0 K.

*Model I.* Here $C=$ 67.5 K exceeds $2\sqrt{B_1B_2}$: the crossing is bicritical. At $T=$ 888.2 K the formulas of Problem 6 give:

| Coexisting phase | $x$ | Order parameter |
|---|---|---|
| ferromagnetic, disordered (P) | 0.2103 | $p=$ 0.394 |
| paramagnetic B2 (Q) | 0.2247 | $q=$ 0.644 |

The two-phase field is 0.0144 wide in atomic fraction.

The coupling of model I lies below the fixed-composition limit, and in the middle of this field the formulas of Problem 3 give $u>0$ and $v>0$. A homogeneous alloy there therefore has a doubly ordered state as its lowest state. Its energy follows from $\tfrac12ky^2+G_{PQ}$ with the small coefficients. It lies 0.130 K above the equal mixture of P and Q on the common tangent. The alloy lowers its free energy by separating.

*Model II.* Here $C=$ 37.5 K is below $2\sqrt{B_1B_2}$: the crossing is tetracritical, and there is no two-phase field. The edges of PQ in Problem 3, written with $r_1$ and $r_2$ at fixed composition, become

$$y_{-}=-\tau\,\frac{2b_1a_2-c\,a_1}{2b_1A_2+c\,A_1},\qquad y_{+}=\tau\,\frac{2b_2a_1-c\,a_2}{2b_2A_1+c\,A_2}.$$

At the same temperature the ferromagnetic B2 phase extends from $x=$ 0.2052 to $x=$ 0.2372. Phase P borders it on the Fe side and phase Q on the Al side, both through continuous transitions.

*Result.* The same pair of lines gives either diagram. With composition free to adjust, $C>2\sqrt{B_1B_2}$ opens a two-phase field below a bicritical point, and $C^2<4B_1B_2$ gives a single-phase field of double order below a tetracritical point.